The equal-areas rule for a steadily moving Gunn domain

**1. What can enter the relation**

A high-field domain moves at constant speed u through a long, uniformly doped n-type sample. Far from it the field is E_r; at its peak the field is E_d. Given E_r, we want u and E_d.

Let E be minus the physical electric field, so that positive E pushes electrons towards +x with drift velocity v(E) > 0. The other data are the constant diffusion coefficient D and, through Poisson's equation, the ratio

g = q n0/ε, (1)

where q > 0 is the elementary charge, n0 the doping density and ε the permittivity. Two arguments restrict the answer.

First, an observer moving at constant velocity subtracts the same amount from v(E), from u and from v_r ≡ v(E_r). The shape of the domain cannot depend on this choice, so it depends on velocity differences alone.

Second, g is a field per length and D is a length times a velocity. A relation between E_r and E_d contains no length, so g and D can enter it only as the product gD, which is a field times a velocity: an area in the plane of v against E. A condition on the peak can therefore be written

∫ from E_r to E_d of [v(E) − v_r] dE = gD Φ, (2)

with Φ dimensionless. In general Φ may still depend on the data through dimensionless ratios. It remains to find Φ and u. For constant D we shall obtain Φ = 0 and u = v_r, so that D and n0 drop out of the relation between the two fields.

**2. Equations of the moving profile**

The model is one-dimensional and unbounded. The drift velocity follows the local field without delay, and it rises to one maximum at the threshold field E_T and then falls. The field E_r lies on the rising branch. The electron density n(x,t) is positive.

The physical field F = −E obeys ∂F/∂x = q(n0 − n)/ε. Hence

∂E/∂x = (q/ε)(n − n0). (3)

The particle flux and the continuity equation are

Γ = n v(E) − D ∂n/∂x, ∂n/∂t + ∂Γ/∂x = 0. (4)

Differentiate (3) with respect to time and use (4): ε ∂²E/∂x∂t = q ∂n/∂t = −q ∂Γ/∂x. The total current density, counted as positive in the direction of electron flow,

J = qΓ + ε ∂E/∂t, (5)

therefore has the same value at every x.

For a rigidly moving domain, E and n depend on x − ut alone. A prime on E or n denotes the derivative with respect to this variable, and ∂E/∂t = −uE′. By (3), εE′ = q(n − n0), so (5) becomes

J/q = n v − D n′ − u(n − n0).

Far away n = n0 and n′ = 0, which fixes J/q = n0 v_r. Solving for n′ gives

D n′ = n(v − u) − n0(v_r − u).

With ν = n/n0, the profile obeys

E′ = g(ν − 1), (6)
Dν′ = ν(v − u) − (v_r − u). (7)

At the rear of the domain E rises with x, so ν > 1: an accumulation layer. At the front E falls and ν < 1: a depletion layer. At the peak E′ = 0, hence ν = 1, the same value as outside. This coincidence is what will remove D.

The approach to the outside state follows from linearization. Put E = E_r + δE and ν = 1 + δν, both deviations varying as exp(λx). To first order,

λ δE = g δν,
Dλ δν = (v_r − u) δν + v′(E_r) δE,

where v′(E) = dv/dE. Eliminating δE gives

λ² − [(v_r − u)/D] λ − g v′(E_r)/D = 0. (8)

The product of the roots is −g v′(E_r)/D, negative on the rising branch. One root is therefore positive and one negative: the profile can leave the uniform state exponentially at the rear and return to it exponentially at the front. For u = v_r both edges have the decay length

ℓ = √[D/(g v′(E_r))]. (9)

**3. Speed and equal areas**

Between the outside and the peak, E varies monotonically on each side, so ν can be treated as a function of E: ν₊(E) at the rear and ν₋(E) at the front. Then ν′ = (dν/dE)E′ = (dν/dE) g(ν − 1). Insert this in (7) and divide by ν:

gD (1 − 1/ν) dν = [(v − u) − (v_r − u)/ν] dE. (10)

The left side is the differential of gD h(ν), with

h(ν) = ν − 1 − ln ν, h(1) = 0. (11)

Here the constancy of D is used: D stands outside the integral. Integrating (10) from the outside state, where h = 0, gives on either side

gD h(ν) = ∫ from E_r to E of [(v − u) − (v_r − u)/ν] dE. (12)

At the peak ν = 1 again, and the left side vanishes. The two sides of the domain give

∫(v − u) dE = (v_r − u) ∫ dE/ν₊,
∫(v − u) dE = (v_r − u) ∫ dE/ν₋, (13)

all integrals running from E_r to E_d. The left members are the same number, because v depends on E alone. Subtraction leaves

(v_r − u) ∫(1/ν₋ − 1/ν₊) dE = 0. (14)

Between the end points ν₋ < 1 < ν₊, so the integrand is positive and the integral cannot vanish. Therefore

u = v(E_r), (15)

and either line of (13) becomes

∫ from E_r to E_d of [v(E) − v(E_r)] dE = 0. (16)

This is the equal-areas rule. Draw a horizontal line at height v_r across the velocity–field curve. The area between curve and line where the curve lies above must equal the area where it lies below, up to E_d.

Equation (15) also says how the electrons move. With u = v_r, (7) reduces to

D (ln ν)′ = v(E) − v_r. (17)

The mean flow velocity is Γ/n = v − D(ln ν)′ = v_r at every point. On average the electrons travel with the domain: where drift is faster than the domain, diffusion holds them back, and where drift is slower, diffusion carries them forward.

**4. The rule also suffices**

So far (16) is necessary. Conversely, let E_r lie on the rising branch, let the curve cross the level v_r once more at E_x on the falling branch and stay below it afterwards, and let (16) have a root E_d. Set u = v_r and define

A(E) = ∫ from E_r to E of (v − v_r) dE, gD h(ν) = A(E). (18)

A rises from zero up to E_x and then falls, reaching zero at E_d. It is positive in between, and beyond E_x it has no second zero. Since dh/dν = 1 − 1/ν, h falls from infinity to zero on 0 < ν < 1 and rises from zero to infinity on ν > 1. Each E between E_r and E_d thus has one ν₊ and one ν₋.

The two branches must also join in space. By (6), dx = dE/[g(ν − 1)]. Near E_r, A ≈ ½v′(E_r)(E − E_r)² and h ≈ ½(ν − 1)², so ν − 1 is proportional to E − E_r and the distance diverges logarithmically: the outside state is reached at infinity. Near the peak, A ≈ [v_r − v(E_d)](E_d − E), so |ν − 1| is proportional to √(E_d − E). This is integrable, and the peak lies at finite distance. There (7) gives ν′ = [v(E_d) − v_r]/D < 0, so the profile passes from accumulation to depletion, as required. The domain exists.

Because A is largest at E_x, the extreme densities are the two roots of

h(ν) = G, G = A(E_x)/(gD). (19)

Doping and diffusion thus shape the domain without changing its peak at given E_r. They also enter the excess voltage,

V_ex = ∫(E − E_r) dx = (1/g) ∫ from E_r to E_d of (E − E_r)[1/(ν₊ − 1) + 1/(1 − ν₋)] dE. (20)

A device of length L, long compared with the domain, carries the bias

V = E_r L + V_ex. (21)

Equation (16) describes a family of domains, and (21) selects those that fit the bias. There can be more than one, since a larger E_r raises the first term of (21) but can lower the second.

**5. Limiting cases**

*Near threshold.* Let a = E_T − E_r be small, s = E − E_T and d = E_d − E_T. Near a smooth maximum v = v(E_T) − ½κs² with κ > 0, so v − v_r = ½κ(a² − s²). The rule requires

0 = ∫ from −a to d of (a² − s²) ds = a²(d + a) − (d³ + a³)/3.

Since d³ + a³ = (d + a)(d² − ad + a²), division by d + a > 0 leaves d² − ad − 2a² = (d − 2a)(d + a) = 0. Hence

E_d − E_T = 2(E_T − E_r) (22)

to leading order. The peak lies twice as far above threshold as the outside field lies below it.

*Large domains.* Suppose v approaches a saturated value v_s from above, fast enough for v − v_s to be integrable. Write v − v_r = (v − v_s) − (v_r − v_s) in (16):

(v_r − v_s)(E_d − E_r) = ∫ from E_r to E_d of (v − v_s) dE. (23)

As v_r falls to v_s, the right side tends to a finite positive number and E_d grows as 1/(v_r − v_s). The peak then depends strongly on a small velocity difference.

*Weak diffusion.* When gD → 0 at fixed E_r, G → ∞, ν₊ → ∞ and ν₋ → 0. The accumulation layer becomes a sheet and the front is fully depleted. In (20) the first term vanishes and the second bracket tends to 1, so

V_ex → (E_d − E_r)²/(2g). (24)

For finite D both terms are larger, and (24) is a lower bound on V_ex at the same E_r.

**6. When D depends on field**

If two groups of electrons have separate constant diffusion coefficients D_i, their total diffusive flux is −∂(Σ D_i n_i)/∂x = −∂(Dn)/∂x, where D is the population average. Let D depend on E through the populations. Equation (7) becomes

Dν′ + ν (dD/dE) E′ = ν(v − u) − (v_r − u).

Divide by ν and multiply by dE = E′dx = g(ν − 1)dx. Since ν′dx = dν and (1 − 1/ν)dν = dh,

gD dh + g(dD/dE)(ν − 1) dE = [(v − u) − (v_r − u)/ν] dE.

Integrate from the outside to the peak. By parts, ∫D dh = −∫h (dD/dE) dE, because h vanishes at both ends. As ν − 1 − h = ln ν, the left side is g∫(dD/dE) ln ν dE. Writing v − u = (v − v_r) + (v_r − u) on the right and rearranging,

∫(v − v_r) dE = g∫(dD/dE) ln ν dE + (v_r − u)∫(1/ν − 1) dE. (25)

This holds with ν₊ and with ν₋. The difference of the two versions is

(v_r − u) ∫(1/ν₋ − 1/ν₊) dE = g∫(dD/dE) ln(ν₊/ν₋) dE. (26)

If D falls with field, the right side is negative and u > v_r: the domain outruns the electrons outside. The net area is then in general not zero, and the relation between E_d and E_r depends on doping. These conclusions belong to the flux −∂(Dn)/∂x. If the diffusive flux is instead taken as −D(E)∂n/∂x, equation (7) keeps its form, and dividing (10) by D before integrating gives u = v_r again and ∫(v − v_r)/D dE = 0, which does not contain the doping.

**7. A domain in a GaAs-like diode**

Take the velocity curve

v(E) = [μE + v_s(E/E₀)⁴]/[1 + (E/E₀)⁴], (27)

with μ = 8000 cm²/Vs, v_s = 1.0×10⁷ cm/s and E₀ = 4 kV/cm. Take also D = 200 cm²/s, n0 = 10¹⁵ cm⁻³, relative permittivity 12.9, L = 50 µm and temperature 300 K. These are rough values for GaAs. The Einstein relation with this μ would give D = 207 cm²/s at low field. The curve has its maximum, 2.14×10⁷ cm/s, at E_T = 3.56 kV/cm.

Choose E_r = 1.40 kV/cm. Then (E_r/E₀)⁴ = 0.0150 and

u = v_r = (1.120 + 0.015)×10⁷/1.015 = 1.118×10⁷ cm/s.

The transit time L/u is 447 ps. The curve falls back to v_r at E_x = 11.5 kV/cm. Numerical quadrature of (16), with a root search for the upper limit, gives

E_d = 53.8 kV/cm.

The positive area is A(E_x) = 4.32×10¹⁰ V/s. From (1), g = 1.403×10⁸ V/cm², or 14.0 kV/cm per µm, so gD = 2.81×10¹⁰ V/s and G = 1.54. The roots of (19) are ν = 3.90 and ν = 0.086. The front is strongly but not fully depleted.

Integrating (6) and (7) numerically from both edges to the peak gives V_ex = 27.0 V. The bound (24) is (52.4 kV/cm)²/(2 × 14.0 kV/cm per µm) = 9.8 V; diffusion makes the domain much wider than the depleted triangle. The required bias is 7.0 + 27.0 = 34.0 V, a mean field of 6.8 kV/cm. This exceeds E_T, while the field outside the formed domain is below it.

Other outside fields give:

E_r (kV/cm) | u (10⁷ cm/s) | E_d (kV/cm)
1.30 | 1.040 | 158.8
1.40 | 1.118 | 53.8
1.60 | 1.273 | 23.6
2.00 | 1.565 | 11.4
2.50 | 1.868 | 6.9
3.00 | 2.064 | 4.9

The first two rows show (23) at work. The product (v_r − v_s)(E_d − E_r), in units of 10⁷ cm/s × kV/cm, is 0.0396 × 157.5 = 6.2 and 0.1182 × 52.4 = 6.2, although the peaks differ threefold. In this model v_r = v_s at E_r = v_s/μ = 1.25 kV/cm, below which no domain exists. Not every row is held in the 50 µm device. By (21) the rows need biases of 247, 34.0, 13.0, 11.1, 12.9 and 15.2 V. For the last three rows V rises with E_r, and linearizing (28) below at fixed bias gives a growing mode, so at this length these domains are unstable.

The derivation does not say whether a domain is reached from another initial state. Dividing (5) by ε and using (3) gives

∂E/∂t = J/ε − v(E)(g + ∂E/∂x) + D ∂²E/∂x². (28)

I integrated this numerically (Fourier derivatives, fourth-order Runge–Kutta steps) on a 12 µm ring, with J adjusted to hold the mean field fixed. The initial field was 1.5 kV/cm plus a Gaussian of height 15 kV/cm and standard deviation 0.8 µm. After 405 ps the outside field was 1.726 kV/cm, the speed 1.368×10⁷ cm/s and the peak 17.55 kV/cm. For that outside field (15) and (16) give the same speed and peak to these digits. In this case the moving domain is reached dynamically.

**8. Comparison with a real diode**

A GaAs transferred-electron diode has a threshold field of a few kV/cm and a peak velocity near 2×10⁷ cm/s, as here. The peak that belongs to a given E_r is less certain. By (23), raising v_s by 1 percent at fixed E_r and μ lowers v_r − v_s by about 8 percent and raises E_d by about as much. A diode fixes the bias, however, and E_r then adjusts: at 34.0 V the same change moves E_r to 1.412 kV/cm and lowers E_d by only 0.2 percent, and v_s = 0.8×10⁷ cm/s gives E_d = 55.9 kV/cm. Real diffusion coefficients also vary with field. For the rough law D = 100 + 100/[1 + (E/E₀)⁴] cm²/s, a numerical solution with the flux −∂(Dn)/∂x of Section 6 and u left free gives, at the same E_r, E_d = 65.9 kV/cm and u = 1.004 v_r. With this law the peak is more than a fifth above the equal-areas value, while the speed has hardly changed; another dependence of D on field can shift both by different amounts. The net area is −1.42×10¹⁰ V/s; divided by v_r − v_s = 1.18×10⁶ cm/s it accounts for the extra 12 kV/cm. Even the sign of the shift depends on the form of the flux: with −D(E)∂n/∂x and the same law, u = v_r and E_d = 43.3 kV/cm, about a fifth below the equal-areas value.

The local velocity law is doubtful at the edges. There ℓ = 0.135 µm, and the diffusion time ℓ²/D = 0.91 ps is no longer than a rough intervalley relaxation time of 1 ps. The resulting shift of the peak has not been computed.

Steadiness is a second concern. The effective width W = V_ex/(E_d − E_r) is 5.15 µm, about a tenth of L. In a layer of this width with fixed edge densities, the slowest diffusion mode decays in W²/(π²D) ≈ 0.13 ns. For a domain at fixed bias this is only an order-of-magnitude guide, but it is not small against the transit time of 0.45 ns. A domain this large may therefore still be adjusting during part of its transit.

Impact ionization is negligible at this peak. With a rough coefficient 2×10⁵ exp[−(600 kV/cm/E)^1.8] cm⁻¹, one electron would need about 154 kV/cm over the whole device length to produce 0.01 pairs. The peak in the first row of the table slightly exceeds that field, so there the neglect of ionization would need a separate check. Degeneracy is weak: the largest density is 0.9 percent of the effective density of states for a mass of 0.067 electron masses. Heating matters in continuous operation. The current density q n0 v_r = 1.79 kA/cm² at the mean field, with a rough heat capacity of 1.7 J/(cm³K), warms an uncooled device by 7 K per µs, so the constant-temperature model suits pulses of about a microsecond or less. In continuous operation even ideal cooling at the contacts does not keep the whole layer near 300 K. Take this power density, P = 1.22×10⁷ W/cm³, and a rough constant thermal conductivity k = 0.46 W/(cm K). An ideal heat sink on one face would then leave the other face PL²/(2k) ≈ 330 K hotter, and ideal sinks on both faces would leave the middle PL²/(8k) ≈ 83 K hotter. Since the conductivity falls on heating, both figures are underestimates.
